# Which photon attachments produce soft divergences in QED?

**Question.** An electron scatters twice from external fields, so the diagram has an incoming leg, an intermediate electron line and an outgoing leg. I add a photon whose momentum $k$ is integrated down to zero. Its propagator is $1/k^2$ wherever I attach it, so why should photons ending on the intermediate line be free of soft divergences? Closed fermion loops worry me more. A vacuum-polarization bubble inside a soft photon gives two photon propagators, hence $1/k^4$, which looks worse than the original diagram. Is it true that internal lines never produce soft divergences?

**Answer.** Not in those words: a virtual photon is itself an internal line. What matters is where its two ends sit. For massive fermions, fixed hard momenta and intermediate lines a finite distance from their mass shell, one soft photon gives $dk/k$ if both ends are on on-shell external charged legs. Moving an end to an off-shell line costs one power of $k$. Massive closed loops add no soft divergence away from their thresholds, once the charge is the physical one.

I use natural units and metric $(+,-,-,-)$. The virtuality of a line is $\delta=m^2-q^2$, and $\lambda$ is a small photon mass used as a regulator.

### The denominators

When a line emits $k$, its new denominator is

$$(p-k)^2-m^2=k^2-2p\cdot k\quad(p^2=m^2),\qquad (q-k)^2-m^2=-\delta-2q\cdot k+k^2 .$$

The first vanishes linearly as $k\to0$; the second tends to $-\delta$. The photon propagator is common to all attachments and cannot distinguish them.

### Real emission

Let $S(q)=(\slashed q+m)/(q^2-m^2)$. On the incoming leg, $\slashed p\slashed\epsilon=2p\cdot\epsilon-\slashed\epsilon\slashed p$ and $(\slashed p-m)u=0$ give

$$(\slashed p+m)\slashed\epsilon u=2p\cdot\epsilon\,u-\slashed\epsilon(\slashed p-m)u=2p\cdot\epsilon\,u .$$

Dividing by $-2p\cdot k$ gives $-p\cdot\epsilon/p\cdot k$. On the outgoing leg the denominator is $(p'+k)^2-m^2=2p'\cdot k$, and the same algebra gives $+p'\cdot\epsilon/p'\cdot k$. With $M_0$ the amplitude without the photon,

$$M_{\rm ext}\to M_0\left(\frac{p'\cdot\epsilon}{p'\cdot k}-\frac{p\cdot\epsilon}{p\cdot k}\right).$$

Emission from the intermediate line inserts $S(q-k)\slashed\epsilon S(q)$, which tends to a constant.

Photon phase space is $d^3k/\omega\propto\omega^2\,d\ln\omega$. Barring cancellations in the sums over spins and directions, the rate per $\ln\omega$ therefore scales as $\omega^0$ for external–external terms, $\omega^1$ for external–internal interference and $\omega^2$ for internal–internal terms.

The internal emission is still needed for gauge invariance. Replace $\epsilon$ by $k$ and write $\slashed k$ as a difference of inverse propagators. With $A_1,A_2$ the two hard vertices, the incoming, internal and outgoing insertions become

$$-A_2S(q-k)A_1,\qquad A_2[S(q-k)-S(q)]A_1,\qquad A_2S(q)A_1,$$

which add to zero.

For numbers, set $m=1$ and take $p=(1.25,0,0,0.75)$, $p'=(1.25,0.75,0,0)$, $q=(1.25,0.9,0,0.9)$. Then $\delta=1-(1.5625-1.62)=1.0575$. The photon moves along $y$ with spatial polarization $(0.6,0,0.8)$. Lowering $\omega$ from $10^{-3}$ to $10^{-4}$ changes the magnitudes of the amplitudes, in a common spinor normalization, as follows (the two external amplitudes have opposite signs):

- incoming leg: 6527.5 to 65468;
- intermediate line: 30.20 to 30.27;
- outgoing leg: 4915.1 to 49120.

The bracket above, times $\omega$, is $-0.45/1.25+0.60/1.25=0.12$. At $\omega=10^{-4}$ the external sum times $\omega$ is $-1.6348$, against the eikonal value $-1.6372$, a difference of 0.15% of the latter.

### Virtual photons

Give the photon $E$ ends on external legs. Then $d^4k/k^2$ supplies two powers of $k$ per logarithmic interval, and each external end removes one:

$$\frac{d^4k}{k^2}\,k^{-E}\sim k^{2-E}\,\frac{dk}{k}.$$

Spin numerators are regular at $k=0$, and gauge terms $k^\mu k^\nu/k^4$ scale like $1/k^2$, so neither worsens the count. But $p\cdot k$ can vanish in Minkowski space without $k$ being small, so the estimate deserves an explicit integral. Consider the scalar triangle

$$C=-\int\frac{d^4k}{i\pi^2}\frac1{(k^2-\lambda^2)[(p_1-k)^2-m^2][(p_2-k)^2-m^2]} .$$

First take $p_i=(w_i,\mathbf 0)$ with $0<w_i\le m$. The poles then lie outside the quadrants swept by $k^0=i\kappa_4$. Each denominator changes sign, and $d^4k=i\,d^4\kappa$. With $\kappa_4=\kappa\cos\chi$ and $d^4\kappa=4\pi\kappa^3\sin^2\chi\,d\kappa\,d\chi$, the density at $\lambda=0$ is

$$\frac{dC}{d\ln\kappa}=\frac{4\kappa^2}{\pi}\int_0^\pi\frac{\sin^2\chi\,d\chi}{D_1D_2},\qquad D_i=\kappa^2+2iw_i\kappa\cos\chi+\delta_i .$$

**No external end.** Both $D_i\to\delta_i$, and $\int\sin^2\chi\,d\chi=\pi/2$. The density is $2\kappa^2/(\delta_1\delta_2)$.

**One external end.** Now $D_1\to\delta$ and $D_2=\kappa(\kappa+2im\cos\chi)$. The imaginary part is odd about $\chi=\pi/2$ and cancels. The real part is concentrated there; with $t=\chi-\pi/2$,

$$\int_{-\infty}^{\infty}\frac{\kappa\,dt}{\kappa^2+4m^2t^2}=\frac{\pi}{2m},\qquad \frac{dC}{d\ln\kappa}\to\frac{4\kappa}{\pi\delta}\frac{\pi}{2m}=\frac{2\kappa}{m\delta}.$$

**Two external ends.** The powers of $\kappa$ outside the integral cancel. Since $\frac{d}{d\chi}(\kappa+2im\cos\chi)^{-1}=2im\sin\chi\,(\kappa+2im\cos\chi)^{-2}$, integration by parts gives

$$\int_0^\pi\frac{\sin^2\chi\,d\chi}{(\kappa+2im\cos\chi)^2}
=-\frac1{2im}\int_0^\pi\frac{\cos\chi\,d\chi}{\kappa+2im\cos\chi}.$$

Writing $\cos\chi=[(\kappa+2im\cos\chi)-\kappa]/(2im)$ turns this into

$$\frac1{4m^2}\left[\pi-\kappa\int_0^\pi\frac{d\chi}{\kappa+2im\cos\chi}\right]\to\frac{\pi}{4m^2}.$$

The density is $1/m^2$, a constant: this is $dk/k$. At $\kappa=10^{-3}$, with $w=0.5$ for off-shell lines, quadrature gives $0.9995$, $2.664\times10^{-3}$ and $3.556\times10^{-6}$ for two, one and no external ends.

Both ends may also lie on the same external leg. That self-energy enters through the residue, a derivative with respect to $p^2$, which squares the soft denominator and gives $E=2$. A self-energy on an off-shell line has no such squared vanishing denominator.

One piece of bookkeeping can hide this. In on-shell renormalization the counterterm $\delta Z_2$ is itself infrared divergent in Feynman gauge (the coefficient of its soft logarithm depends on the gauge), and it appears on internal lines. An open electron line with $n$ photon vertices has $n-1$ internal propagators. The vertices contribute $+n\,\delta Z_1$ and the propagators $-(n-1)\delta Z_2$. Since $Z_1=Z_2$, one $\delta Z_2$ remains, half for each external leg.

### Moving legs and nearly on-shell lines

For moving legs the simple rotation can meet poles, so combine the denominators with Feynman parameters $\rho u$, $\rho(1-u)$ and $1-\rho$. Let $P_u=up_1+(1-u)p_2$. Completing the square gives $(k-\rho P_u)^2-\Delta$, with

$$\Delta=\rho^2P_u^2+\rho[u\delta_1+(1-u)\delta_2]+(1-\rho)\lambda^2 .$$

The parameter measure is $2\rho\,d\rho\,du$, and $\int d^4\ell/(i\pi^2)\,(\ell^2-\Delta)^{-3}=-1/(2\Delta)$. Hence $C=\int_0^1du\int_0^1d\rho\,\rho/\Delta$.

For two on-shell legs the region $\lambda\ll\rho\ll1$ gives $d\rho/(\rho P_u^2)$, so the coefficient of $\ln(1/\lambda)$ is $\int du/P_u^2$. Put $p_1\cdot p_2=m^2\cosh\theta$ and $r=u/(1-u)$:

$$\int_0^1\frac{du}{P_u^2}=\frac1{m^2}\int_0^\infty\frac{dr}{(r+e^\theta)(r+e^{-\theta})}
=\frac1{2m^2\sinh\theta}\left[\ln\frac{r+e^{-\theta}}{r+e^\theta}\right]_0^\infty=\frac{\theta}{m^2\sinh\theta}.$$

In the example $p\cdot p'=1.5625$ and $\theta=1.0163$. The formula gives 0.8465, and so does the slope of the parameter integral. When the photon spans the whole double scattering, the soft region contains this triangle times the finite hard factor $-1/\delta$.

With one external end, a photon mass multiplies the density by $\kappa^2/(\kappa^2+\lambda^2)$, so

$$C(0)-C(\lambda)\simeq\int_0^\infty\frac{d\kappa}{\kappa}\,\frac{2\kappa}{m\delta}\,\frac{\lambda^2}{\kappa^2+\lambda^2}=\frac{\pi\lambda}{m\delta}.$$

This holds for a moving off-shell line too: work in the rest frame of the on-shell leg, where the other denominator is still $-\delta$ at leading order. For legs $p$ and $q$ at $\lambda=10^{-4}$, the computed change is $2.968\times10^{-4}$ and the formula gives $2.971\times10^{-4}$. The regulator can be removed.

The statement weakens when $\delta$ is small. Set $\lambda=0$, with one leg on shell and the other at virtuality $\delta$:

$$\int_0^1\frac{d\rho}{\rho P_u^2+u\delta}=\frac1{P_u^2}\ln\left(1+\frac{P_u^2}{u\delta}\right).$$

As $\delta\to0$, the coefficient of $\ln(1/\delta)$ is again $\theta/(m^2\sinh\theta)$, because the remaining $\ln u$ is integrable. A nearly on-shell intermediate line thus gives a large, finite logarithm. Its denominator looks on-shell for $2q\cdot k\gg\delta$ and stops doing so for softer photons.

### A soft photon attached to a hard closed loop

Loop fermions can pass through their mass shell during the integration, but their momenta are integrated over, not fixed there. From $S^{-1}=\slashed l-m$,

$$\frac{\partial S}{\partial l_\mu}=-S\gamma^\mu S .$$

A zero-momentum photon insertion is therefore minus a derivative of one propagator. Summed over all propagators, the insertions give minus the derivative of the whole loop integrand. Its integral vanishes with a gauge-invariant regulator that removes the surface term.

With the ultraviolet regulator in place, each insertion is also finite separately. For Euclidean hard momenta every denominator is at least $m^2$, so the loop is analytic at $k=0$. For physical momenta, a repeated denominator is a derivative with respect to that line's squared mass. It is finite where the loop integral is analytic in the masses, which excludes thresholds.

Analyticity and vanishing at $k=0$ give at least one power of $k$ for each soft photon, with hard photons balancing the momentum. For a photon joining an external leg to such a loop, power counting then bounds the density by order $\kappa^{2-1+1}=\kappa^2$; the average over photon directions can suppress it further. Real emission from the loop has an amplitude at most of order $\omega$, not $1/\omega$.

As an example, take a loop with two hard photons of Euclidean momentum $\pm K$, $K=1$, and two zero-momentum photons. The separate insertions diverge in the ultraviolet, so the loop is summed over the regulator fields of the next section (signs $1,-2,1$, squared masses $1,5,9$), with measure $d^4l/\pi^2$ and couplings dropped. The numbers below include these regulator fields, and soft momenta are taken along $K$. Summed over transverse polarizations, the contributions with both soft photons on one line, both on the other, and one on each are

$$11.7103+11.7103-23.4205\simeq0,$$

where the unrounded sum is below $10^{-12}$ in size. With soft momenta $\pm k$, the sum is $-0.00744$ at $k=0.05$ and $-0.02965$ at $k=0.10$. Their ratio, 3.99, is close to the factor 4 of a $k^2$ law.

### The bubble in a soft photon

The apparent $1/k^4$ requires the bubble itself. In Euclidean space put $q=l+k$. Regulate with signs $c_i=(1,-2,1)$ and squared masses $M_i^2=(1,5,9)m^2$, so that $\sum c_i=\sum c_iM_i^2=0$. Apart from the overall sign and the factor $e^2\pi^2/(2\pi)^4=\alpha/(4\pi)$, the bubble is

$$T_{\mu\nu}=4\sum_i c_i\int\frac{d^4l}{\pi^2}\frac{\delta_{\mu\nu}(l\cdot q+M_i^2)-l_\mu q_\nu-l_\nu q_\mu}{(l^2+M_i^2)(q^2+M_i^2)} .$$

Introduce a Feynman parameter $x$, shift $l\to l-xk$, and define $D_i=M_i^2+x(1-x)k^2$. Drop odd terms and replace $l_\mu l_\nu$ by $\delta_{\mu\nu}l^2/4$. The numerator becomes

$$\delta_{\mu\nu}\left(\tfrac12l^2+D_i\right)-2x(1-x)(k^2\delta_{\mu\nu}-k_\mu k_\nu),$$

over $(l^2+D_i)^2$. With $s=l^2$ and $d^4l/\pi^2\to s\,ds$, the first part is a total derivative:

$$\frac{s(s/2+D_i)}{(s+D_i)^2}=\frac{d}{ds}\frac{s^2}{2(s+D_i)} .$$

Its surface term at large $s$ is $\frac12\sum c_i(s-D_i)=0$. In the second part, $\sum c_i\int s\,ds/(s+D_i)^2=-\sum c_i\ln D_i$. Therefore

$$T_{\mu\nu}=(k^2\delta_{\mu\nu}-k_\mu k_\nu)\,T(k^2),\qquad T(k^2)=8\int_0^1dx\,x(1-x)\sum_i c_i\ln D_i .$$

The factor $k^2$ cancels one of the two photon propagators. The constant $T(0)$ multiplies the original $dk/k$ and is absorbed in the physical charge. For heavy regulators the remainder, with its prefactor, is

$$\frac{2\alpha}{\pi}\int_0^1dx\,x(1-x)\ln\left(1+x(1-x)\frac{k^2}{m^2}\right)\simeq\frac{2\alpha}{\pi}\frac{k^2}{m^2}\int_0^1dx\,x^2(1-x)^2=\frac{\alpha k^2}{15\pi m^2},$$

because the last integral is $1/30$. At $k=0.01m$ this is $1.55\times10^{-8}$. The bubble correction turns $dk/k$ into $k\,dk$.

Here the fermion mass is essential. For $m=0$ the logarithm contains $\ln k^2$, subtraction at $k=0$ is impossible, and the $k^2$ suppression is lost.

The soft logarithms that real emission must cancel therefore come from pairs of external-leg attachments, the same pairs that give $d\omega/\omega$ in the emission rate. The numerical check below covers the attachment powers, the triangle formulas and both closed-loop examples.

## Computed values

```
Natural units: fermion mass m = 1; all numbers in powers of m
incoming and outgoing energy: 1.2500 m
incoming p: [1.25 0.   0.   0.75] m
outgoing p': [1.25 0.75 0.   0.  ] m
intermediate q: [1.25 0.9  0.   0.9 ] m
intermediate virtuality delta: 1.0575 m^2
photon direction: +y; polarization (x,y,z): [0.6 0.  0.8]
incoming emission: |A(0.001)|=6527.5, |A(0.0001)|=65468 (common spinor norm)
  amplitude exponent in omega: -1.00128
internal emission: |A(0.001)|=30.199, |A(0.0001)|=30.27 (common spinor norm)
  amplitude exponent in omega: -0.00103
outgoing emission: |A(0.001)|=4915.1, |A(0.0001)|=49120 (common spinor norm)
  amplitude exponent in omega: -0.99973
omega*external sum at 0.0001 m: -1.6347506 (same norm)
eikonal prediction: -1.6372340 (same norm)
Ward sum / largest term at omega=0.1 m: 1.4e-16
virtual test: off-shell energy 0.50 m, delta 0.75 m^2, kappa 0.001 m
two external ends: density 9.995000e-01, formula 1.000000e+00 m^-2
  density exponent in kappa: -0.00020
  C at lam=0.1 m: momentum 2.3787191, parameter 2.3787191 m^-2
one external end: density 2.663554e-03, formula 2.666667e-03 m^-2
  density exponent in kappa: 0.99954
  C at lam=0.1 m: momentum 1.5538952, parameter 1.5538952 m^-2
no external end: density 3.555541e-06, formula 3.555556e-06 m^-2
  density exponent in kappa: 2.00000
  C at lam=0.1 m: momentum 1.0944245, parameter 1.0944245 m^-2
p.p' = 1.5625 m^2; rapidity theta = 1.016348
ln(1/lam) coefficient: 0.846520, formula 0.846543 m^-2
one external end: C(lam=0) = 1.503870 m^-2
  C(0)-C(0.0001 m): 2.968411e-04, formula 2.970773e-04 m^-2
no external end: C(lam=0) = 0.864569 m^-2
  lam^2 ln(1/lam) coefficient: 1.787626, formula 1.788419 m^-4
near-shell ln(1/delta) coefficient: 0.846532 m^-2
regulator signs and squared masses (m^2): [(1, 1.0), (-2, 5.0), (1, 9.0)]
bubble at K=1 m: transverse -1.1956467, formula -1.1956473 m^2
bubble longitudinal: 6.4e-07 m^2; at K=0: 6.4e-07 m^2
fine-structure constant: 0.007297353
renormalized bubble at k=0.01 m: 1.548530e-08, soft formula 1.548546e-08
external-pair density exponent with bubble: 1.99804
hard loop, two zero-momentum photons (dimensionless):
  both on a 11.7102650, both on b 11.7102650, one on each -23.4205299
  sum at k=0: -7.8e-13
  sum at k=0.05 m: -7.4405733e-03; at 0.1 m: -2.9652100e-02
  exponent of sum in soft k: 1.99465
```
